# Does ionized-impurity mobility follow T^(3/2) in heavily doped silicon?

## Question

I learned that ionized-impurity scattering gives a mobility $\mu\propto T^{3/2}$, because hotter electrons are faster and are deflected less by a charged donor. For n-type silicon with $10^{20}$ donors per cm³ this would mean a 58-fold rise between 20 K and 300 K. Does the law apply at such a doping? If it does not, which step of the argument fails?

## Answer

The step that fails is "hotter electrons are faster". It holds for a dilute, Boltzmann-distributed electron gas. In a degenerate gas the current is carried by electrons near the Fermi surface, whose speed is set by the density. The screening of the donors is then also set by the density. With both fixed, the impurity-limited mobility tends to a constant as $kT/E_F\to0$.

I compare temperatures at fixed carrier density $n$, with an equal density of singly charged, fully ionized, uncorrelated donors. The band has $g$ isotropic parabolic valleys of mass $m$, without intervalley scattering. Formulas are in Hartree atomic units ($\hbar=e=m_e=1$), $k$ in $kT$ is Boltzmann's constant, and elsewhere $k$ is the wavenumber.

### The screened donor

Let $U(\mathbf r)$ be an electron's potential energy near a donor. If it is weak and slowly varying, the local density changes by $\delta n=-(\partial n/\partial\zeta)U$, where $\zeta$ is the chemical potential. Poisson's equation, written for the electron's energy, is

$$\nabla^2U=\frac{4\pi}{\varepsilon}\left[\delta(\mathbf r)-\delta n\right]
=\frac{4\pi}{\varepsilon}\delta(\mathbf r)+\kappa^2U,\qquad
\kappa^2=\frac{4\pi}{\varepsilon}\frac{\partial n}{\partial\zeta}.$$

Its Fourier transform, $-q^2V=4\pi/\varepsilon+\kappa^2V$, gives

$$V(q)=-\frac{4\pi}{\varepsilon(q^2+\kappa^2)}.$$

For Boltzmann carriers $n\propto e^{\zeta/kT}$, so $\partial n/\partial\zeta=n/kT$ and $\kappa^2=4\pi n/(\varepsilon kT)$: Debye screening. For degenerate carriers, $n=gk_F^3/(3\pi^2)$ and $E_F=k_F^2/2m$, so

$$\frac{\partial n}{\partial E_F}=\frac{gk_F^2}{\pi^2}\,\frac{m}{k_F}=\frac{gmk_F}{\pi^2},
\qquad \kappa_{TF}^2=\frac{4gmk_F}{\pi\varepsilon}.$$

This Thomas-Fermi result contains no temperature.

### The relaxation time

In a weak field the distribution changes by an amount proportional to $\cos\alpha$, with $\alpha$ the angle between $\mathbf k$ and the field. Elastic scattering through $\theta$, averaged over azimuth about $\mathbf k$, turns $\cos\alpha$ into $\cos\alpha\cos\theta$. The net loss therefore carries the weight $1-\cos\theta$. With the golden rule (Born approximation), and $k'^2dk'=mk'\,dE'$,

$$\frac1\tau=2\pi n\int\frac{d^3k'}{(2\pi)^3}|V|^2(1-\cos\theta)\,\delta(E-E')
=\frac{nmk}{2\pi}\int_0^2u\,|V|^2du,$$

where $u=1-\cos\theta$ and $q^2=2k^2u$. Put $a=\kappa^2/2k^2$, so that $|V|^2=4\pi^2/[\varepsilon^2k^4(u+a)^2]$. The remaining integral is

$$\int_0^2\frac{u\,du}{(u+a)^2}=\left[\ln(u+a)+\frac{a}{u+a}\right]_0^2
=\ln\left(1+\frac2a\right)-\frac{2}{2+a}.$$

With $b=2/a=4k^2/\kappa^2$ this becomes

$$\frac1\tau=\frac{2\pi mn}{\varepsilon^2k^3}G(b),\qquad G(b)=\ln(1+b)-\frac{b}{1+b}.$$

### Which electrons count

A field of strength $F$ along $z$ exerts a force $-F$ on an electron. The steady state obeys $-F\,\partial f/\partial k_z=-\delta f/\tau$, so $\delta f=F\tau v_z\,\partial f/\partial E$. The drift speed per unit field, with two spins and $v_z^2\to v^2/3$, is

$$\mu=\frac{2g}{n}\int\frac{4\pi k^2dk}{8\pi^3}\frac{v^2}{3}\tau\left(-\frac{\partial f}{\partial E}\right)
=\frac{g}{3\pi^2nm}\int k^3\tau\left(-\frac{\partial f}{\partial E}\right)dE.$$

The last step uses $v=k/m$ and $dk=m\,dE/k$. Integrating the density by parts gives the same integral without $\tau/m$:

$$n=\frac g{\pi^2}\int k^2f\,dk=\frac{g}{3\pi^2}\int k^3\left(-\frac{\partial f}{\partial E}\right)dE.$$

So $\mu=\langle\tau\rangle/m$, with weight $k^3(-\partial f/\partial E)$.

### Dilute carriers: where $T^{3/2}$ comes from

Here $-\partial f/\partial E\propto e^{-x}$ with $x=E/kT$, and the weight is $x^{3/2}e^{-x}$. Since $\tau\propto x^{3/2}/G$, the integrand is $x^3e^{-x}/G$. Its first factor peaks at $x=3$, so for $b\gg1$, where $G$ is nearly logarithmic and varies slowly, I evaluate $G$ there. The two integrals are then $\Gamma(4)=6$ and $\Gamma(5/2)=3\sqrt\pi/4$, with ratio $8/\sqrt\pi$:

$$\mu\simeq\frac{8}{\sqrt\pi}\,\frac{\varepsilon^2(2mkT)^{3/2}}{2\pi m^2n\,G(b_3)},\qquad
b_3=\frac{4\cdot2m\cdot3kT}{4\pi n/(\varepsilon kT)}=\frac{6m\varepsilon(kT)^2}{\pi n}.$$

Because $b_3\propto T^2$, the logarithm also grows with temperature, and

$$\frac{d\ln\mu}{d\ln T}\simeq\frac32-2g_1(b_3),\qquad g_1=\frac{bG'}{G}=\frac{b^2}{(1+b)^2G}.$$

The exponent is thus below 3/2 even here, and approaches it slowly as $b_3$ grows.

### Degenerate carriers: the constant

As $kT/E_F\to0$, $-\partial f/\partial E$ becomes a narrow peak at $E_F$, and $\mu_0=\tau(k_F)/m$. Inserting $k_F^3/n=3\pi^2/g$,

$$\mu_0=\frac{\varepsilon^2k_F^3}{2\pi m^2nG(b_F)}=\frac{3\pi\varepsilon^2}{2gm^2G(b_F)},\qquad
b_F=\frac{4k_F^2}{\kappa_{TF}^2}=\frac{\pi\varepsilon k_F}{gm}.$$

Temperature has gone, and density remains only inside $G$.

### How flat is it?

Let $t=kT/E_F$ and measure energies in $E_F$. For a smooth function $H$, the Sommerfeld expansion is

$$\int H\left(-\frac{\partial f}{\partial E}\right)dE=H(\zeta)+\frac{\pi^2}{6}t^2H''(\zeta)+\dots$$

Three things change at order $t^2$.

**Chemical potential.** Fixed density means $H=x^{3/2}$ must integrate to 1 (now $x=E/E_F$). With $\zeta=1+\delta$, this reads $\frac32\delta+\frac{\pi^2}{6}\cdot\frac34t^2=0$, so $\delta=-\pi^2t^2/12$.

**Screening.** Since $\partial n/\partial\zeta$ averages $x^{1/2}$,

$$\frac{\kappa^2}{\kappa_{TF}^2}=1+\frac\delta2-\frac{\pi^2t^2}{24}=1-\frac{\pi^2t^2}{12}.$$

The value of $b$ at $\zeta$ is proportional to $\zeta/\kappa^2$, so to this order it stays equal to $b_F$.

**Energy spread.** In $\mu/\mu_0$ the function to average is $x^3G(b_F)/G(b)$, with $b\propto x$. At $\zeta$ it equals $1+3\delta=1-\pi^2t^2/4$. Define also

$$g_2=\frac{b^2G''}{G}=\frac{b^2(1-b)}{(1+b)^3G}.$$

At $x=1$, the factor $G(b_F)/G(b_Fx)$ has first derivative $-g_1$ and second derivative $2g_1^2-g_2$. The product rule gives the second derivative of the whole function as $6-6g_1+2g_1^2-g_2$. Multiplying by $\pi^2t^2/6$ and adding the shift,

$$\frac{\mu}{\mu_0}=1+At^2+\dots,\qquad
A=\frac{\pi^2}{12}\left[9-12g_1+4g_1^2-2g_2\right],$$

with $g_1,g_2$ taken at $b_F$. For $b_F\to0$, $G\to b^2/2$ and $g_1=g_2=2$, so $A\to-\pi^2/4$. For $b_F\to\infty$, $g_1$ and $g_2$ vanish logarithmically and $A\to3\pi^2/4$. As the temperature rises from zero, the mobility can therefore first fall or rise, depending on $b_F$.

### Numbers for heavily doped silicon

I take rough, rounded parameters: $g=6$, $m=0.30$, $\varepsilon=12$, $n=10^{20}$ cm⁻³. Then $k_F=0.790$ nm⁻¹, $E_F=79.3$ meV and $1/\kappa_{TF}=0.592$ nm, so

$$b_F=\frac{4k_F^2}{\kappa_{TF}^2}=0.876,\qquad G(b_F)=0.162.$$

The atomic unit of mobility is $ea_0^2/\hbar$, with $a_0$ the Bohr radius. Hence

$$\mu_0=\frac{3\pi\times12^2}{2\times6\times0.30^2\times0.162}\,\frac{ea_0^2}{\hbar}\approx330\ \mathrm{cm^2/Vs}.$$

The full thermal integral, with screening recalculated at each temperature, gives:

| $T$ (K) | $kT/E_F$ | $\mu$ (cm²/Vs) |
|---|---|---|
| 20 | 0.022 | 330 |
| 77 | 0.084 | 329 |
| 150 | 0.163 | 327 |
| 300 | 0.326 | 312 |

Instead of rising 58-fold, the mobility falls by about 5% from 20 to 300 K. Part of this flatness is luck: $A=-0.067$ is small because $b_F$ lies close to 0.915, where $A$ changes sign. At 300 K the $t^2$ term predicts a fall of only 0.7%, so higher orders dominate there. The gas is then only moderately degenerate, and neither speed nor screening is strictly fixed: faster carriers raise the mobility, while weaker screening lowers it. With one valley and the other parameters unchanged, $A=3.63$. The mobility then rises, but still only as $t^2$.

At $10^{15}$ cm⁻³ the same model gives $1.14\times10^5$ cm²/Vs at 100 K and $4.60\times10^5$ at 300 K, a factor of 4.0 where $T^{3/2}$ would give 5.2. The local exponent at 300 K is 1.29, from both the integral and the formula above. It drops to 1.11 at $10^{17}$, 0.03 at $10^{19}$ and $-0.12$ at $10^{20}$ cm⁻³. The near-zero value at $10^{19}$ is a crossing, not a sign of strong degeneracy: $E_F\propto n^{2/3}$ is then about 17 meV, below $kT\approx26$ meV.

Correct screening matters as much as the fixed speed. If Debye screening is kept at $10^{20}$ cm⁻³, $\kappa^2\propto1/T$ makes $b\propto T$ at fixed energy. For small $b$, $G\simeq b^2/2$, so $\mu\propto T^{-2}$. The full integral then gives a false 140-fold fall between 20 and 300 K.

### What a real sample changes

Measured room-temperature electron mobilities at this doping are roughly 60–80 cm²/Vs, depending on the donor species, well below the model's 312. Several assumptions fail, and I size them one at a time:

- **Born approximation.** Partial waves for the same screened donor give 211 cm²/Vs at 20 K and 208 at 300 K. The value drops by about a third, but the flatness survives. The size of the drop is only indicative: by the Friedel sum rule, the phase shifts at low temperature correspond to about 1.2 electrons of screening charge instead of one, so this potential attracts too much charge to be self-consistent. A neutralizing potential of the same form has a shorter range ($\kappa$ about 9% larger) and gives about 269 cm²/Vs at 20 K and 257 at 300 K, a drop of about 18% that is again nearly independent of temperature.
- **Long-wavelength screening.** The zero-temperature Lindhard function, which screens large $q$ less well, multiplies the Born mobility by 0.71.
- **Isotropic mass.** Rough silicon masses, 0.92 along a valley's axis and 0.19 across it, give a density-of-states mass $(0.92\times0.19^2)^{1/3}=0.32$ and a conductivity mass $3/(1/0.92+2/0.19)=0.26$. Using the first in $\tau$ and the second in $\mu=\tau/m$ raises the zero-temperature value to about 390 cm²/Vs. This shortcut ignores the anisotropy of the scattering itself; solving the Born problem on ellipsoidal valleys gives about 400.
- **Phonons.** I scale a rough lattice mobility of 1400 cm²/Vs (dilute carriers, 300 K) as acoustic scattering and add the reciprocal mobilities, which is only approximate when the scattering times depend on energy. The total is roughly 300 cm²/Vs at 77 K and 240 at 300 K; adding the rates at each energy instead gives about 230 at 300 K.

The last item matters most when reading data: a measured mobility that falls towards room temperature does not contradict a flat impurity part. At $10^{15}$ cm⁻³ phonons hide the impurity-limited values above altogether at 300 K.

These corrections should not simply be multiplied together. Scattering from several donors at once and the short-range potential of the donor core are also left out. For randomly placed donors the nearest neighbour is on average $0.554\,n^{-1/3}=1.19$ nm away, only two screening lengths, so neighbouring potentials often overlap. Adding the donors' scattering rates is still a reasonable starting point, because in the Born approximation the interference between uncorrelated donors averages out, and $k_F$ times the mean free path is 13.6 in that approximation, well above 1. Full ionization is reasonable too: $n^{1/3}$ times the donor's effective Bohr radius is 0.98, well above the rough value of 0.25 at which donor electrons become mobile even at low temperature.

For the impurity part of the mobility in this model, which is not a prediction of the measured value, use the $T^{3/2}$ estimate, with its logarithm, when $E_F\ll kT$ and $b_3\gg1$, and the constant $\mu_0$ when $E_F\gg kT$. In between, evaluate the integral. The numerical output below lists the values in full.

## Calculated quantities

```
Model: mass 0.30 m_e, eps 12.0, valleys 6
High density = 1.0e+20 cm^-3
Low density = 1.0e+15 cm^-3
Fermi wavenumber = 0.7902 nm^-1
Fermi energy = 79.31 meV
Thomas-Fermi screening length = 0.5921 nm
bF = 0.8758, G(bF) = 0.16215 (dimensionless)
Zero-temperature Born mobility = 329.71 cm2/Vs
Relaxation time = 56.24 fs
Mean free path = 17.15 nm; kF*path = 13.55
A formula, six valleys = -0.0668 (dimensionless)
A numerical, six valleys = -0.0674 (dimensionless)
A numerical, one valley = 3.6295 (dimensionless)
A changes sign at b = 0.9148 (dimensionless)
20 K: kT/EF 0.0217, length 0.5923 nm, mobility 329.70 cm2/Vs
77 K: kT/EF 0.0837, length 0.5939 nm, mobility 329.45 cm2/Vs
150 K: kT/EF 0.1630, length 0.5996 nm, mobility 327.31 cm2/Vs
300 K: kT/EF 0.3260, length 0.6269 nm, mobility 311.78 cm2/Vs
Chemical potential at 300 K = 71.19 meV
Mobility ratio 300 K / 20 K = 0.9456
T^(3/2) ratio 300 K / 20 K = 58.09
Ratio with misplaced Debye screening = 0.00707
Low-density Born mobility, 100 K = 1.1426e+05 cm2/Vs
Low-density Born mobility, 300 K = 4.5966e+05 cm2/Vs
Low-density closed formula, 300 K = 4.6573e+05 cm2/Vs
Low-density b3 at 300 K = 4.1878e+04 (dimensionless)
Low-density exponent: integral 1.2946, formula 1.2926
Exponent at 1e+17 cm^-3, 300 K = 1.1075
Exponent at 1e+19 cm^-3, 300 K = 0.0313
Exponent at 1e+20 cm^-3, 300 K = -0.1248
Neglected effects at the high density:
Partial-wave mobility, 20 K = 211.08 cm2/Vs
Partial-wave mobility, 300 K = 207.61 cm2/Vs
Lindhard/Thomas-Fermi mobility ratio = 0.7057
Rough masses: long. 0.92, transv. 0.19 m_e
Derived masses: DOS 0.3214, conductivity 0.2583 m_e
Two-mass mobility estimate = 392.47 cm2/Vs
Rough non-degenerate lattice input, 300 K = 1400 cm2/Vs
77 K: lattice estimate 4115.8, combined 305.0 cm2/Vs
300 K: lattice estimate 975.2, combined 236.2 cm2/Vs
Mean ion spacing n^(-1/3) = 2.1544 nm
Effective Bohr radius = 2.1167 nm
n^(1/3)*Bohr radius = 0.9825 (dimensionless)
```
